# Valley polarisation of spin-locked holes: Hartree-Fock and its limits

**Question**

I am trying to decide whether holes in monolayer WSe2 should all move into one valley because of their mutual repulsion. At the top of the valence band, K holds one spin and K' the other, so I treat the holes as a two-component gas with parabolic bands and bare Coulomb repulsion.

I expanded the Hartree-Fock energy for a small population difference between the valleys. The quadratic coefficient changes sign at $r_s=\pi/\sqrt2\approx2.22$. But when I compare the energies of the equally filled and the fully polarised states, they seem to cross at a different $r_s$. Which value marks the transition, and is there a partly polarised state in between? And at a density of $1\times10^{13}$ cm⁻², should I believe what Hartree-Fock tells me?

**Answer**

Both of your conditions are legitimate, but they answer different questions. Your expansion finds where the equally filled state stops being a local minimum. The transition happens where another state first has lower energy, and that state may be far away in polarisation. So we need the energy at every polarisation.

**Model and units**

Let the holes have mass $m$ (in electron masses) and repulsion $e^2/(4\pi\varepsilon_0\kappa r)$. Measure length in $a^*=\kappa a_0/m$ and energy in $\mathrm{Ha}^*=m\,\mathrm{Ha}/\kappa^2$. The kinetic energy is then $p^2/2$ and the repulsion $1/r$, with Fourier transform $v_q=2\pi/q$ in two dimensions. The total density is
$$n=\frac{1}{\pi r_s^2}.$$

I compare uniform plane-wave determinants at zero temperature, with definite numbers of holes in each valley:
$$n_\pm=\frac{n(1\pm\zeta)}{2},\qquad 0\le\zeta\le1 .$$
States with a density wave or with coherence between the valleys are outside this comparison, so it does not establish the overall Hartree-Fock ground state.

Three interaction terms need attention:

- The average repulsion cancels against the uniform neutralising background, whatever $\zeta$ is.
- Exchange between a K hole and a K' hole contains the overlap of opposite spins, which is zero.
- Exchange within each valley survives, and it drives the polarisation.

**Energy of one valley**

A valley filled up to wave number $k$ has density $\pi k^2/(2\pi)^2=k^2/4\pi$. Hence
$$k_\pm=\sqrt{4\pi n_\pm}=\frac{\sqrt{2(1\pm\zeta)}}{r_s}.$$
The mean kinetic energy per hole in that valley is
$$\frac{1}{\pi k^2}\int_0^k\frac{p^2}{2}\,2\pi p\,dp=\frac{k^2}{4}.$$

For exchange, every pair of filled states $\mathbf p,\mathbf p'$ contributes $-v_{|\mathbf p-\mathbf p'|}$ divided by the area. Call the difference $\mathbf q$. The fraction of filled states that remain in the filled disc when shifted by $\mathbf q$ is the overlap $I$ of two discs of radius $k$ whose centres are $q$ apart. The exchange energy per hole is therefore
$$\varepsilon_x=-\frac12\int\frac{d^2q}{(2\pi)^2}\frac{2\pi}{q}\,I
=-\frac12\int_0^{2k}I\,dq .$$
The factor $\tfrac12$ prevents double counting of pairs, and the $q$ in the area element cancels the $1/q$ of the repulsion.

Set $y=q/2k$. In units of $k^2$, the overlap region consists of two circular segments, each a sector of area $\arccos y$ minus a triangle of area $y\sqrt{1-y^2}$. Dividing by the disc area $\pi$,
$$I(y)=\frac2\pi\left[\arccos y-y\sqrt{1-y^2}\right].$$
Since $\int_0^1\arccos y\,dy=1$ and $\int_0^1y\sqrt{1-y^2}\,dy=\tfrac13$,
$$\varepsilon_x=-k\int_0^1I\,dy=-k\,\frac2\pi\left(1-\frac13\right)=-\frac{4k}{3\pi}.$$

**Energy at any polarisation**

Weight each valley by its share $(1\pm\zeta)/2$ of the holes. The kinetic part is
$$\sum_\pm\frac{1\pm\zeta}{2}\,\frac{2(1\pm\zeta)}{4r_s^2}
=\frac{(1+\zeta)^2+(1-\zeta)^2}{4r_s^2}=\frac{1+\zeta^2}{2r_s^2}.$$
The exchange part is
$$-\sum_\pm\frac{1\pm\zeta}{2}\,\frac{4}{3\pi}\,\frac{\sqrt{2(1\pm\zeta)}}{r_s}
=-\frac{2\sqrt2}{3\pi r_s}\sum_\pm(1\pm\zeta)^{3/2}.$$
Thus
$$E(\zeta)=\frac{1+\zeta^2}{2r_s^2}-\frac{2\sqrt2}{3\pi r_s}\left[(1+\zeta)^{3/2}+(1-\zeta)^{3/2}\right].$$

The two end states have
$$E(0)=\frac{1}{2r_s^2}-\frac{4\sqrt2}{3\pi r_s},\qquad
E(1)=\frac1{r_s^2}-\frac{8}{3\pi r_s}.$$
Polarising doubles the kinetic energy and multiplies the exchange energy by $\sqrt2$. The difference is
$$E(1)-E(0)=\frac1{2r_s^2}-\frac{8-4\sqrt2}{3\pi r_s}.$$
Setting it to zero and multiplying by $2r_s^2$ gives
$$1=\frac{2(8-4\sqrt2)}{3\pi}r_s
\quad\Longrightarrow\quad
r_s^*=\frac{3\pi}{8(2-\sqrt2)}\approx2.011 .$$
At smaller $r_s$ (high density) the kinetic cost, proportional to $1/r_s^2$, wins. At larger $r_s$ the exchange gain, proportional to $1/r_s$, wins.

**Why there is no partly polarised stage**

Write $a=1/(2r_s^2)$ and $b=2\sqrt2/(3\pi r_s)$. Then
$$E(\zeta)-E(0)=\zeta^2\,[a-bG(\zeta)],$$
$$G(\zeta)=\frac{(1+\zeta)^{3/2}+(1-\zeta)^{3/2}-2}{\zeta^2}
=2\sum_{j\ge1}\binom{3/2}{2j}\zeta^{2j-2}.$$
Odd powers cancel between the two brackets. In the numerator of $\binom{3/2}{2j}$, the factors $\tfrac32$ and $\tfrac12$ are positive and the remaining $2j-2$ factors are negative. Their number is even, so each coefficient is positive. Therefore $G$ rises steadily from $G(0)=\tfrac34$ to $G(1)=2\sqrt2-2\approx0.828$.

There are two cases:

- For $r_s<r_s^*$ we have $a>bG(1)\ge bG(\zeta)$, so any polarisation costs energy.
- For $r_s>r_s^*$ put $c=bG(1)-a>0$. Then $a-bG(\zeta)\ge-c$, so $E(\zeta)-E(0)\ge-c\zeta^2\ge-c$. The lowest value, $-c$, is reached at $\zeta=1$.

Within these uniform states, the minimum jumps from zero to full polarisation. A scan over 41 equally spaced values of $\zeta$ agrees: the best value is 0 at $0.995\,r_s^*$ and 1 at $1.005\,r_s^*$.

Your condition is $a=bG(0)=\tfrac34b$, or
$$\frac1{2r_s^2}=\frac{\sqrt2}{2\pi r_s}\quad\Longrightarrow\quad r_s=\frac{\pi}{\sqrt2}\approx2.22 .$$
Between 2.01 and 2.22 the equally filled state is metastable against uniform polarisation: small values of $\zeta$ raise its energy, although full polarisation lowers it.

The polarised state has its own limit of stability. The slope at the end point is
$$E'(1)=2a-\frac{3\sqrt2}{2}b=\frac1{r_s^2}-\frac{2}{\pi r_s}.$$
It must be negative for $\zeta=1$ to be a local minimum, which requires $r_s>\pi/2\approx1.57$. As a function of $\zeta$, the energy thus has two competing local minima for $1.57<r_s<2.22$, and their energies cross at 2.01. These limits concern uniform changes of $\zeta$ only. They do not show that either state is stable against density waves or coherence between the valleys.

**What mean-field theory leaves out**

In a Hartree-Fock determinant, holes of the same flavour avoid each other through antisymmetry, but holes in different valleys do not. Correlation lets the latter avoid each other too, so one expects it to help the equally filled state more. At high density this can be shown by second-order perturbation theory.

Let $g$ be the number of equally filled valleys: 2 without polarisation, 1 with it. The repulsion excites two holes with opposite momentum transfers $\pm\mathbf q$. The direct term contains $-v_q^2$ divided by the positive energy cost of the two excitations. It exists for all $g^2$ ordered choices of the two valleys. The exchange-type term needs both holes in the same valley, so it exists for $g$ choices. The number of holes is proportional to $g$, so the energy per hole is
$$\varepsilon^{(2)}=g\,d+x,\qquad d<0 .$$

Neither $d$ nor $x$ depends on density. Three momentum integrations give $k^6$, the squared repulsion gives $k^{-2}$ and the energy denominator gives $k^{-2}$. The resulting $k^2$ per area is divided by a density that is also proportional to $k^2$. It follows that
$$E_c(1)-E_c(0)\to(d+x)-(2d+x)=-d>0\qquad(r_s\to0).$$
Numerical integration over the pairs of excitations gives $d=-0.1534$ Ha*, a penalty of $0.1534$ Ha* for polarising.

At finite $r_s$ I use the Attaccalite-Moroni-Gori-Giorgi-Bachelet (AMGB) functional, a fit to quantum Monte Carlo energies of the two-dimensional gas. At $r_s=0.0001$ it gives the same penalty, $0.1534$ Ha*. That checks its high-density end, but not its accuracy at low density.

At $r_s^*$ the AMGB penalty is $0.063$ Ha*. The kinetic cost of polarising there is $1/(2\times2.011^2)=0.124$ Ha*. The omitted term is therefore about half as large as the cost that exchange has just managed to balance.

With AMGB included, the energies of the two end states cross at $r_s\approx25.5$, not 2.01. The critical density falls by a factor of $(25.5/2.011)^2\approx160$. In this sense Hartree-Fock strongly exaggerates the tendency to polarise.

Do not read 25.5 as a sharp threshold. At that point the Hartree-Fock gain is
$$\frac{0.2486}{25.5}-\frac{1}{2(25.5)^2}\approx0.0090\ \mathrm{Ha}^*,$$
where $0.2486=(8-4\sqrt2)/3\pi$, and a correlation penalty of the same size cancels it. A small error in the fitted penalty therefore moves the crossing a long way: a penalty 2% smaller brings it down to between 12 and 13, and one 2% larger removes it up to at least $r_s=80$. The fit has not been checked here at such low density. The crossing does not prove that a polarised phase exists.

**Numbers at your density**

Take $m=0.45$ and $\kappa=4.5$, rough typical values for WSe2 holes surrounded by hexagonal boron nitride. Then
$$a^*=\frac{4.5}{0.45}\times0.5292=5.292\ \text{angstrom},$$
$$\mathrm{Ha}^*=\frac{0.45}{4.5^2}\times27.21=0.6047\ \text{eV}.$$
At $n=1\times10^{13}$ cm⁻², $1/\sqrt{\pi n}=17.84$ angstrom, so $r_s=17.84/5.292=3.37$. This is above 2.01, and Hartree-Fock predicts full polarisation. The energies per hole in eV are:

| | Equal filling | Polarised |
|---|---:|---:|
| Kinetic | 0.027 | 0.053 |
| Exchange | −0.108 | −0.152 |
| Hartree-Fock total | −0.081 | −0.099 |
| AMGB correlation | −0.038 | −0.010 |
| Total with correlation | −0.119 | −0.109 |

Hartree-Fock favours polarisation by 0.018 eV. Correlation favours equal filling by 0.028 eV and reverses the verdict, leaving the polarised state 0.010 eV higher.

The Hartree-Fock critical density is
$$n^*=\frac{1}{\pi(r_s^*a^*)^2}=2.8\times10^{13}\ \text{cm}^{-2}
=2.8\times10^{-3}\ \text{angstrom}^{-2},$$
with polarisation predicted below it. The AMGB crossing lies at about $1.7\times10^{11}$ cm⁻². At fixed $r_s$ the density scales as $(m/\kappa)^2$, so a 10% change in either input moves both values by about 20%.

**How far this applies to real WSe2**

The assumption that fails most clearly in the layer itself is the bare Coulomb law. The layer polarises in its own plane, which replaces $v_q$ by the Rytova-Keldysh form $2\pi/[q(1+\lambda q)]$. A rough screening length of 45 angstrom in vacuum becomes $\lambda=45/4.5=10$ angstrom here. That is comparable with $1/k=12.6$ angstrom in the equally filled state, so the correction is large. It divides the integrand $I(y)$ by $1+2k\lambda y$ and weakens exchange. The Hartree-Fock crossing moves to $r_s=3.83$, or $7.8\times10^{12}$ cm⁻². At your density the polarised state is then 0.0045 eV higher even without correlation. This margin is thin. At fixed density the kinetic cost of polarising, 0.027 eV, scales as $1/m$, while the exchange energy in eV does not depend on $m$, so a mass about 20% larger would remove it. The AMGB energies belong to the bare repulsion, so they should not be added to this result.

Other effects at $1\times10^{13}$ cm⁻² have these sizes:

- **Bands.** The Fermi energy of the polarised gas is 0.106 eV. This is 0.24 of a rough spin splitting of 0.45 eV, so the lower spin band stays out of reach in this estimate. It is about 5% of a rough 2 eV gap; in a two-band model this ratio sets the scale of the departure from a parabola.
- **Temperature.** For ideal gases held at each polarisation, heating to 300 K raises the polarised free energy by 0.009 eV relative to the equally filled one. That is half the Hartree-Fock gain, but it is not the whole thermal effect. With the same thermally smeared occupations, the bare exchange weakens more in the equally filled state, which moves the balance back by about 0.009 eV. In this first-order estimate the two shifts nearly cancel at 300 K. At 4 K the ideal-gas part is about $2\times10^{-6}$ eV.
- **Gating.** A single gate needs a field $en/(\varepsilon_0\varepsilon_\perp)=5.2$ MV/cm, with a rough $\varepsilon_\perp=3.5$ for boron nitride. At the bare Hartree-Fock critical density it would need 14.5 MV/cm, above a rough breakdown field of 10 MV/cm.

So, among the uniform Hartree-Fock states of your model, the transition is the energy crossing at $r_s=2.01$, with a direct jump to full polarisation. At your density I would not trust that prediction: correlation reverses it within the bare-Coulomb model, and, with the rough inputs used here, the layer's own screening separately reverses it within Hartree-Fock by a small margin. Neither calculation settles what a disordered, gated sample does at much lower density. The main computed values are collected in the numerical output below.

## Values computed for the example and the checks

```
MODEL (effective atomic units)
HF crossing, closed form: rs = 2.0111
HF crossing, quadrature: rs = 2.0111
HF energy at crossing: -0.1748 Ha*
best zeta at 0.995 rs*: 0.00
best zeta at 1.005 rs*: 1.00
local instability, numeric: rs = 2.221
second-order direct term d: -0.1534 Ha*
AMGB Ec(1)-Ec(0), rs=0.0001: 0.1534 Ha*
AMGB Ec(1)-Ec(0) at rs*: 0.0629 Ha*
crossing with AMGB: rs = 25.5
ratio of crossing rs, AMGB/HF: 12.7
ratio of crossing n, HF/AMGB: 161
EXAMPLE: WSe2 in boron nitride, rough inputs
mass: 0.45 electron masses; kappa: 4.5
hole density: 1.0e+13 cm^-2
effective Bohr radius: 5.292 angstrom
effective hartree: 0.6047 eV
example rs: 3.372
HF critical density: 2.81e+13 cm^-2
  the same: 2.81e-03 angstrom^-2
AMGB critical density: 1.7e+11 cm^-2
kinetic, unpolarised: 0.0266 eV
kinetic, polarised: 0.0532 eV
exchange, unpolarised: -0.1077 eV
exchange, polarised: -0.1522 eV
HF total, unpolarised: -0.0811 eV
HF total, polarised: -0.0990 eV
HF polarised - unpolarised: -0.0180 eV
correlation, unpolarised: -0.0382 eV
correlation, polarised: -0.0101 eV
HF+AMGB pol. - unpol.: 0.0101 eV
NEGLECTED EFFECTS at the example density
layer screening length, vacuum: 45 angstrom
  divided by kappa: 10.0 angstrom
1/k, unpolarised: 12.6 angstrom
Rytova-Keldysh HF pol.-unpol.: 0.0045 eV
Rytova-Keldysh HF crossing: rs = 3.83
  its density: 7.8e+12 cm^-2
Fermi energy, unpolarised: 0.0532 eV
Fermi energy, polarised: 0.1064 eV
spin splitting, rough: 0.45 eV
polarised Fermi energy/splitting: 0.24
band gap, rough: 2.0 eV
polarised Fermi energy/gap: 0.053
thermal shift pol.-unpol., 4 K: 1.8e-06 eV
thermal shift pol.-unpol., 300 K: 0.0088 eV
gate permittivity, rough: 3.5
single-gate field: 5.2 MV/cm
breakdown field, rough: 10 MV/cm
single-gate field at HF critical n: 14.5 MV/cm
```
